**Classical and quantum thickness of an inversion layer**

The program compares the classical mean depth $kT/(qF)$ with the ground-subband mean depth $(2a_1/3)[\hbar^2/(2mqF)]^{1/3}$. Here $F$ is the surface field, $m$ the effective mass normal to the interface, and $-a_1$ the first Airy zero. It asserts that quadrature and finite-difference diagonalization reproduce these depths, and that their numerical crossover agrees with the derived field and with a ground energy of $1.5\,kT$. It also asserts that direct integration of the Poisson-Boltzmann equation reproduces the screened classical formula, and that the Fermi-Dirac integral has the correct dilute limit. For the computed screened wells, it asserts the predicted wavefunction ordering and that the one-subband Hartree depth exceeds both classical depths. The output places the crossover at 10.4 MV/m for a normal mass of 0.9 electron masses at 300 K. At an inversion density of $5\times10^{12}$ cm⁻² the simple depths are 0.29 nm and 1.21 nm, while the Fermi-Dirac classical and Hartree depths are 0.98 nm and 1.57 nm.

## Program and output

```python
"""Inversion-layer thickness: classical versus quantum mean depth.

Result under test: in a surface field F the classical mean depth kT/(qF)
is smaller than the ground-subband mean depth
    (2/3) a1 [hbar^2/(2 m q F)]^(1/3)
when F exceeds a crossover field, where the ground energy is 1.5 kT.
a1: magnitude of the first Airy zero; m: mass normal to the interface.
Fs: field at the interface; Fd: field behind the inversion charge.
Internal units: nm, eV, V/nm; sheet densities in nm^-2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, trapezoid, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, gamma

temperature = 300.0
eps_r = 12.0
mass_heavy, mass_light = 0.9, 0.2
valleys = 6
dep_cm2 = 1e12
inv_cm2 = [0.0, 1e12, 5e12, 1e13]

vt = sc.k * temperature / sc.e
charge_factor = sc.e / (eps_r * sc.epsilon_0) * 1e9  # V nm


def kinetic(mass):
    """hbar^2/(2m) in eV nm^2."""
    return sc.hbar**2 / (2 * mass * sc.m_e) / sc.e * 1e18


beta = kinetic(mass_heavy)
airy = -ai_zeros(2000)[0]
a1 = airy[0]
depth_factor = 2 * a1 / 3


def quantum_depth(field, mass=mass_heavy):
    return depth_factor * (kinetic(mass) / field) ** (1 / 3)


# Finite-difference Schroedinger solver with a hard wall at z = 0
step = 0.02
z = step * np.arange(1, 2001)
z_full = np.concatenate(([0.0], z))


def solve_well(potential, count=1):
    diagonal = 2 * beta / step**2 + potential
    off = np.full(len(z) - 1, -beta / step**2)
    energy, vec = eigh_tridiagonal(diagonal, off, select='i',
                                   select_range=(0, count - 1))
    return energy, vec / np.sqrt(step)


def mean_depths(vec):
    return step * (z[:, None] * vec**2).sum(axis=0)


def numeric_classical(field):
    top = 40 * vt / field
    norm = quad(lambda x: np.exp(-field * x / vt), 0, top)[0]
    first = quad(lambda x: x * np.exp(-field * x / vt), 0, top)[0]
    return first / norm


def numeric_quantum(field):
    return mean_depths(solve_well(field * z)[1])[0]


# Airy energies and mean depths for several levels
test_field = 0.05
energies, vectors = solve_well(test_field * z, 5)
length = (beta / test_field) ** (1 / 3)
assert np.allclose(energies, airy[:5] * test_field * length, rtol=1e-3)
assert np.allclose(mean_depths(vectors), 2 * airy[:5] * length / 3, rtol=1e-3)

# Crossover found from numerical widths, compared with the closed formula
crossover = (vt / depth_factor) ** 1.5 / np.sqrt(beta)
root = brentq(lambda f: numeric_classical(f) - numeric_quantum(f), 0.003, 0.04)
assert abs(root / crossover - 1) < 2e-3
cross_energy = solve_well(root * z)[0][0]
assert abs(cross_energy / vt - 1.5) < 3e-3


# Thermal average over subbands of one ladder, nondegenerate occupation
def thermal_depth(field):
    scale = (beta / field) ** (1 / 3)
    weight = np.exp(-(airy - a1) * field * scale / vt)
    return 2 * scale / 3 * (airy * weight).sum() / weight.sum()


energies, vectors = solve_well(crossover * z, 25)
weights = np.exp(-(energies - energies[0]) / vt)
numeric_thermal = (weights * mean_depths(vectors)).sum() / weights.sum()
assert abs(numeric_thermal / thermal_depth(crossover) - 1) < 2e-3
low_field = 0.001
low_ratio = thermal_depth(low_field) * low_field / vt
cross_ratio = thermal_depth(crossover) * crossover / vt
assert 1 < low_ratio < 1.1 and cross_ratio > low_ratio


# Screened classical layer
def screened_classical(fs, fd):
    return 2 * vt * np.log((fs + fd) / (2 * fd)) / (fs - fd)


def surface_density(fs, fd):
    return (fs**2 - fd**2) / (2 * charge_factor * vt)


def check_poisson(fs, fd):
    n0 = surface_density(fs, fd)

    def slope(x, y):
        density = n0 * np.exp(-y[0])
        return [y[1] / vt, -charge_factor * density, density, x * density]

    end = solve_ivp(slope, (0, 60), [0, fs, 0, 0], method='DOP853',
                    rtol=1e-10, atol=1e-13).y[:, -1]
    assert abs(end[1] / fd - 1) < 1e-6
    assert abs(end[3] / end[2] / screened_classical(fs, fd) - 1) < 1e-6


# Classical layer with Fermi-Dirac statistics
mass_dos = (mass_heavy * mass_light**2) ** (1 / 3)
dos = 2 * valleys * (mass_dos * sc.m_e * sc.k * temperature
                     / (2 * np.pi * sc.hbar**2)) ** 1.5 * 1e-27
t_grid = np.linspace(0, 8, 801)


def pressure_integral(eta):
    """Normalized Fermi integral of order 3/2."""
    eta = np.atleast_1d(eta)[:, None]
    values = 2 * t_grid**4 / (1 + np.exp(t_grid**2 - eta))
    return trapezoid(values, t_grid, axis=1) / gamma(2.5)


def degenerate_classical(fs, fd, states):
    factor = 2 * charge_factor * states * vt
    eta0 = brentq(lambda e: factor * pressure_integral(e)[0]
                  - fs**2 + fd**2, -40, 20)
    eta = np.linspace(eta0 - 35, eta0, 2001)
    field = np.sqrt(fd**2 + factor * pressure_integral(eta))
    return vt * trapezoid(1 - fd / field, eta) / (fs - fd)


# One-subband Hartree ground state
def hartree(fs, fd):
    potential = fs * z
    for _ in range(60):
        psi = solve_well(potential)[1][:, 0]
        density = np.concatenate(([0.0], psi**2))
        enclosed = cumulative_trapezoid(density, z_full, initial=0)
        field = fs - (fs - fd) * enclosed
        new = cumulative_trapezoid(field, z_full, initial=0)[1:]
        change = np.max(np.abs(new - potential)[z < 15])
        potential = 0.5 * (potential + new)
    assert change < 1e-6
    psi = np.abs(solve_well(potential)[1][:, 0])
    return step * (z * psi**2).sum(), psi


fd = charge_factor * dep_cm2 * 1e-14
assert fd > crossover
rows = []
for density_cm2 in inv_cm2:
    fs = fd + charge_factor * density_cm2 * 1e-14
    classical, quantum = vt / fs, quantum_depth(fs)
    assert abs(numeric_classical(fs) / classical - 1) < 1e-6
    assert abs(numeric_quantum(fs) / quantum - 1) < 1e-3
    assert numeric_classical(fs) < numeric_quantum(fs)
    row = [density_cm2, fs, classical, quantum]
    if density_cm2 > 0:
        check_poisson(fs, fd)
        boltzmann = screened_classical(fs, fd)
        dilute = degenerate_classical(fs, fd, dos * 1e5)
        assert abs(dilute / boltzmann - 1) < 1e-3
        fermi = degenerate_classical(fs, fd, dos)
        hartree_depth, psi_screened = hartree(fs, fd)
        psi_steep = np.abs(solve_well(fs * z)[1][:, 0])
        keep = psi_steep > 1e-4 * psi_steep.max()
        ratio = psi_steep[keep] / psi_screened[keep]
        assert np.all(np.diff(ratio) < 0)
        assert numeric_quantum(fs) < hartree_depth
        assert boltzmann < quantum
        assert boltzmann < fermi < hartree_depth
        row += [boltzmann, fermi, hartree_depth, surface_density(fs, fd)]
    rows.append(row)

# Vanishing inversion charge recovers the uniform-field classical depth
assert abs(screened_classical(fd * 1.0001, fd) * fd / vt - 1) < 1e-3

print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {vt * 1000:.2f} meV")
print(f"relative permittivity: {eps_r:.0f}")
print(f"normal masses, lower and upper ladder: "
      f"{mass_heavy:.1f}, {mass_light:.1f} electron masses")
print(f"number of valleys: {valleys}")
print(f"depletion density: {dep_cm2:.1e} cm^-2")
print(f"depletion field Fd: {fd * 1000:.2f} MV/m")
print(f"first Airy zero magnitude a1: {a1:.4f}")
print(f"depth factor 2*a1/3: {depth_factor:.4f}")
print(f"hbar^2/(2m), lower ladder: {beta:.5f} eV nm^2")
print(f"crossover field, formula: {crossover * 1000:.2f} MV/m")
print(f"crossover field, formula: {crossover * 1e7:.3e} V/cm")
print(f"crossover field, numerical: {root * 1000:.2f} MV/m")
print(f"common depth at crossover: {vt / crossover:.3f} nm")
print(f"ground energy / kT at crossover, numerical: {cross_energy / vt:.3f}")
print(f"thermal quantum / classical depth at crossover: {cross_ratio:.3f}")
print(f"thermal quantum / classical depth at "
      f"{low_field * 1000:.0f} MV/m: {low_ratio:.3f}")
print(f"effective density of states: {dos * 1e21:.2e} cm^-3")
for row in rows:
    print(f"inversion density {row[0]:.1e} cm^-2:")
    print(f"  surface field: {row[1] * 1000:.2f} MV/m")
    print(f"  kT/(qF): {row[2]:.3f} nm; quantum: {row[3]:.3f} nm; "
          f"ratio quantum/classical: {row[3] / row[2]:.2f}")
    ground = a1 * (beta * row[1]**2) ** (1 / 3)
    print(f"  ground energy: {ground * 1000:.1f} meV = {ground / vt:.2f} kT")
    if len(row) > 4:
        print(f"  screened classical, Boltzmann: {row[4]:.3f} nm")
        print(f"  screened classical, Fermi-Dirac: {row[5]:.3f} nm")
        print(f"  one-subband Hartree: {row[6]:.3f} nm")
        print(f"  Boltzmann surface density: {row[7] * 1e21:.2e} cm^-3")
print(f"upper-ladder ground depth at {rows[2][1] * 1000:.2f} MV/m: "
      f"{quantum_depth(rows[2][1], mass_light):.3f} nm")
print("checks complete")
```

It prints:

```
temperature: 300 K
thermal energy kT: 25.85 meV
relative permittivity: 12
normal masses, lower and upper ladder: 0.9, 0.2 electron masses
number of valleys: 6
depletion density: 1.0e+12 cm^-2
depletion field Fd: 15.08 MV/m
first Airy zero magnitude a1: 2.3381
depth factor 2*a1/3: 1.5587
hbar^2/(2m), lower ladder: 0.04233 eV nm^2
crossover field, formula: 10.38 MV/m
crossover field, formula: 1.038e+05 V/cm
crossover field, numerical: 10.38 MV/m
common depth at crossover: 2.490 nm
ground energy / kT at crossover, numerical: 1.500
thermal quantum / classical depth at crossover: 1.443
thermal quantum / classical depth at 1 MV/m: 1.044
effective density of states: 2.86e+19 cm^-3
inversion density 0.0e+00 cm^-2:
  surface field: 15.08 MV/m
  kT/(qF): 1.714 nm; quantum: 2.199 nm; ratio quantum/classical: 1.28
  ground energy: 49.7 meV = 1.92 kT
inversion density 1.0e+12 cm^-2:
  surface field: 30.16 MV/m
  kT/(qF): 0.857 nm; quantum: 1.745 nm; ratio quantum/classical: 2.04
  ground energy: 79.0 meV = 3.05 kT
  screened classical, Boltzmann: 1.390 nm
  screened classical, Fermi-Dirac: 1.420 nm
  one-subband Hartree: 1.981 nm
  Boltzmann surface density: 8.75e+18 cm^-3
inversion density 5.0e+12 cm^-2:
  surface field: 90.48 MV/m
  kT/(qF): 0.286 nm; quantum: 1.210 nm; ratio quantum/classical: 4.24
  ground energy: 164.2 meV = 6.35 kT
  screened classical, Boltzmann: 0.859 nm
  screened classical, Fermi-Dirac: 0.980 nm
  one-subband Hartree: 1.566 nm
  Boltzmann surface density: 1.02e+20 cm^-3
inversion density 1.0e+13 cm^-2:
  surface field: 165.87 MV/m
  kT/(qF): 0.156 nm; quantum: 0.989 nm; ratio quantum/classical: 6.34
  ground energy: 246.0 meV = 9.52 kT
  screened classical, Boltzmann: 0.614 nm
  screened classical, Fermi-Dirac: 0.800 nm
  one-subband Hartree: 1.336 nm
  Boltzmann surface density: 3.50e+20 cm^-3
upper-ladder ground depth at 90.48 MV/m: 1.998 nm
checks complete
```
